# Doping at which contact tunnelling energy equals room-temperature thermal energy: verification in Python

```python
"""
Result under test: E00 = (hbar/2) sqrt(q^2 N/(m eps)) equals kT at
N* = 4 m eps (kT)^2/(hbar^2 q^2), near 6e18 cm^-3 for m = 0.26 m_e,
eps = 11.7 eps0 and T = 300 K.
N: donor density; m: tunnelling mass; eps: permittivity; kT: thermal energy.
Eb: band bending; W: depletion width; E: energy above the bulk band edge.
E0 = E00 coth(E00/kT): slope energy of thermionic-field emission.
Internal units are eV and nm; doping arguments are in cm^-3.
The contact model is one-band, fully depleted and at zero bias.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

MASS = 0.26
EPS_R = 11.7
TEMP = 300.0
DOPING = 6.0e18
PHI_B = 0.70              # rough barrier of a Pd silicide/n-Si contact, eV
M_TRANS, M_LONG = 0.19, 0.92   # rough silicon valley masses
HOT_TEMP = 358.0
METAL_DEPTH = 5.0         # model metal band bottom below the band edge, eV
K_B = const.k / const.e
KT = K_B * TEMP
HB2_2ME = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
Q2_EPS0 = const.e / const.epsilon_0 * 1e9


def charge_curvature(n_cm3):
    """Second derivative of electron energy in the depletion layer."""
    return Q2_EPS0 * n_cm3 * 1e-21 / EPS_R


def e00_formula(n_cm3, mass=MASS):
    return 0.5 * np.sqrt(2 * HB2_2ME / mass * charge_curvature(n_cm3))


def crossover_formula(temp=TEMP, mass=MASS):
    """Closed formula evaluated in SI units, returned in cm^-3."""
    return (4 * mass * const.m_e * EPS_R * const.epsilon_0
            * (const.k * temp)**2 / (const.hbar * const.e)**2 * 1e-6)


def width_formula(n_cm3, eb):
    return np.sqrt(2 * eb / charge_curvature(n_cm3))


def depletion_profile(n_cm3, eb, points=20001):
    """Integrate the fixed charge twice, starting at the depletion edge."""
    y = np.linspace(0, width_formula(n_cm3, eb), points)
    slope = cumulative_trapezoid(
        np.full(points, charge_curvature(n_cm3)), y, initial=0)
    return y, cumulative_trapezoid(slope, y, initial=0)


def numerical_exponent(energy, position, potential):
    kappa = np.sqrt(np.maximum(potential - energy, 0) * MASS / HB2_2ME)
    return 2 * trapezoid(kappa, position)


def exponent_formula(energy, eb, e00):
    e = energy / eb
    return eb / e00 * (np.sqrt(1 - e)
                       - e * np.arccosh(1 / np.sqrt(e)))


def best_path(exponent, top):
    """Energy and value at the minimum of tunnelling plus thermal cost."""
    found = minimize_scalar(lambda en: exponent(en) + en / KT,
                            bounds=(0.005, top - 0.005), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, found.fun


def electron_density(eta):
    """Six-valley Fermi-Dirac density, in cm^-3."""
    dos_mass = (M_LONG * M_TRANS**2)**(1 / 3)
    nc = 12 * (dos_mass * KT / (4 * np.pi * HB2_2ME))**1.5 * 1e21
    integral = quad(lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60,
                    epsabs=1e-11, limit=200)[0]
    return nc * 2 / np.sqrt(np.pi) * integral, nc


def tunnel_to_thermionic(n_cm3, eb):
    """WKB current below the barrier divided by classical current above."""
    energy = np.linspace(1e-9, eb, 20001)
    g = exponent_formula(energy, eb, e00_formula(n_cm3))
    return trapezoid(np.exp(-g + (eb - energy) / KT), energy) / KT


def schrodinger_transmission(energy, n_cm3, eb):
    """Integrate an outgoing semiconductor wave back to the metal."""
    scale = MASS / HB2_2ME
    width = width_formula(n_cm3, eb)
    k_out = np.sqrt(scale * energy)
    k_metal = np.sqrt(scale * (energy + METAL_DEPTH))

    def equation(x, wave):
        potential = 0.5 * charge_curvature(n_cm3) * (width - x)**2
        return [wave[1], scale * (potential - energy) * wave[0]]

    solution = solve_ivp(equation, (width, 0), [1 + 0j, 1j * k_out],
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    psi, slope = solution.y[:, -1]
    incident = (psi + slope / (1j * k_metal)) / 2
    return k_out / (k_metal * abs(incident)**2)


# Bulk Fermi level and band bending of the example.
eta = brentq(lambda z: electron_density(z)[0] / DOPING - 1, -10, 5)
nc = electron_density(eta)[1]
fermi = eta * KT
fermi_boltz = KT * np.log(DOPING / nc)
eb = PHI_B + fermi
e00 = e00_formula(DOPING)
e0 = e00 / np.tanh(e00 / KT)
width = width_formula(DOPING, eb)
field = 2 * eb / width * 10        # V/nm to MV/cm

# Poisson profile and band-edge tunnelling exponent.
y, potential = depletion_profile(DOPING, eb)
assert abs(potential[-1] / eb - 1) < 1e-6
edge_exponent = numerical_exponent(0, y, potential)
assert abs(edge_exponent * e00 / eb - 1) < 1e-5

# Find the crossover from quadrature, without the closed formula.
n_star = crossover_formula()


def edge_energy_difference(log_n):
    grid, barrier = depletion_profile(10**log_n, eb)
    return eb / numerical_exponent(0, grid, barrier) - KT


n_numeric = 10**brentq(edge_energy_difference, 17, 20)
assert abs(n_numeric / n_star - 1) < 1e-4
assert abs(n_star / DOPING - 1) < 0.03

# General exponent, and WKB against a direct wave solution.
wave_errors = []
for fraction in (0.20, 0.30, 0.42):
    energy = fraction * eb
    formula = exponent_formula(energy, eb, e00)
    numeric = numerical_exponent(energy, y, potential)
    assert abs(numeric / formula - 1) < 1e-4
    k_metal = np.sqrt(energy + METAL_DEPTH)
    kappa = np.sqrt(eb - energy)
    interface = 4 * k_metal * kappa / (k_metal**2 + kappa**2)
    wave_errors.append(np.log(schrodinger_transmission(energy, DOPING, eb))
                       - np.log(interface) + formula)
# The tolerance allows for the next WKB order at these finite exponents.
assert max(map(abs, wave_errors)) < 0.10

# Most probable energy and total thermal-plus-tunnelling exponent.
peak, cost = best_path(lambda en: numerical_exponent(en, y, potential), eb)
peak_formula = eb / np.cosh(e00 / KT)**2
assert abs(peak - peak_formula) < 0.002
assert abs(cost * e0 / eb - 1) < 1e-4
y_fine, v_fine = depletion_profile(DOPING, eb, 40001)
fine_cost = best_path(
    lambda en: numerical_exponent(en, y_fine, v_fine), eb)[1]
assert abs(fine_cost - cost) < 1e-3

# Barrier dependence of the integrated current.
step = 0.005


def log_current(barrier):
    return (np.log(tunnel_to_thermionic(DOPING, barrier))
            - barrier / KT)


slope_numeric = -(log_current(eb + step) - log_current(eb - step)) / (2 * step)
slope_formula = 1 / e0 - 1 / (2 * eb)
assert abs(slope_numeric / slope_formula - 1) < 0.01
current_ratio = tunnel_to_thermionic(DOPING, eb)
assert current_ratio > 10
equal_current_n = 10**brentq(
    lambda ln: np.log(tunnel_to_thermionic(10**ln, eb)), 15, 19)
assert equal_current_n < n_star / 10

# Image force, using the same permittivity as the depletion layer.
x = np.linspace(width * 1e-5, width, 40001)
image_v = eb * (1 - x / width)**2 - Q2_EPS0 / (16 * np.pi * EPS_R * x)
image_cost = best_path(
    lambda en: numerical_exponent(en, x, image_v), image_v.max())[1]
image_lowering = eb - image_v.max()
image_factor = np.exp(cost - image_cost)


# Mobile Boltzmann electrons soften the edge of the depletion layer.
def tail_exponent(energy):
    def integrand(root):
        v = energy + root**2
        slope = np.sqrt(2 * charge_curvature(DOPING)
                        * (v - KT * (1 - np.exp(-v / KT))))
        return 4 * np.sqrt(MASS / HB2_2ME) * root**2 / slope
    return quad(integrand, 0, np.sqrt(eb - energy), epsabs=1e-10)[0]


tail_factor = np.exp(cost - best_path(tail_exponent, eb)[1])
light_e00 = e00_formula(DOPING, M_TRANS)
light_cost = eb * np.tanh(light_e00 / KT) / light_e00
light_factor = np.exp(cost - light_cost)
degeneracy_factor = np.exp((fermi - fermi_boltz) * (1 / KT - 1 / e0))
dopants = DOPING * 1e-21 * width**3
e00_spread = 50 / np.sqrt(dopants)

print(f"Tunnelling mass: {MASS:.2f} electron masses")
print(f"Relative permittivity: {EPS_R:.1f}")
print(f"Temperature: {TEMP:.0f} K")
print(f"Thermal energy kT: {KT:.5f} eV")
print(f"Example doping: {DOPING:.2e} cm^-3")
print(f"E00 at example doping: {e00:.5f} eV")
print(f"E00/kT at example doping: {e00/KT:.4f}")
print(f"Crossover doping, formula: {n_star:.4e} cm^-3")
print(f"Crossover doping, quadrature: {n_numeric:.4e} cm^-3")
print(f"Crossover doping, formula: {n_star*1e6:.4e} m^-3")
print(f"Crossover doping at 293.15 K: {crossover_formula(293.15):.3e} cm^-3")
for n in (1e17, 1e20):
    print(f"E00 at {n:.0e} cm^-3: {e00_formula(n):.5f} eV")
    print(f"E00/kT at {n:.0e} cm^-3: {e00_formula(n)/KT:.3f}")
print(f"Rough Pd silicide barrier input: {PHI_B:.2f} eV")
print(f"Fermi level from band edge: {fermi:.4f} eV")
print(f"Band bending Eb: {eb:.4f} eV")
print(f"Depletion width: {width:.2f} nm")
print(f"Maximum field: {field:.3f} MV/cm")
print(f"Band-edge WKB exponent: {edge_exponent:.3f}")
print(f"Most probable energy, numerical: {peak:.4f} eV")
print(f"Most probable energy, formula: {peak_formula:.4f} eV")
print(f"Most probable energy/Eb: {peak_formula/eb:.4f}")
print(f"Slope energy E0: {e0:.5f} eV")
print(f"Thermal plus tunnelling exponent: {cost:.4f}")
print(f"Exponent shift on finer grid: {fine_cost-cost:.2e}")
print(f"Largest wave-WKB error in ln T: {max(map(abs, wave_errors)):.4f}")
print(f"Current slope, numerical: {slope_numeric:.3f} eV^-1")
print(f"Current slope, saddle formula: {slope_formula:.3f} eV^-1")
print(f"Tunnelling/thermionic current ratio: {current_ratio:.1f}")
print(f"WKB equal-current doping: {equal_current_n:.2e} cm^-3")
print(f"Image-force barrier lowering: {image_lowering:.4f} eV")
print(f"Image-force current factor, exponent only: {image_factor:.2f}")
print(f"Mobile-tail current factor, exponent only: {tail_factor:.3f}")
print(f"Degeneracy shift of Fermi level: {fermi-fermi_boltz:.5f} eV")
print(f"Degeneracy current factor, estimate: {degeneracy_factor:.3f}")
print(f"Light valley mass: {M_TRANS:.2f} electron masses")
print(f"Heavy valley mass: {M_LONG:.2f} electron masses")
print(f"Light-valley crossover: {crossover_formula(mass=M_TRANS):.3e} cm^-3")
print(f"Heavy-valley crossover: {crossover_formula(mass=M_LONG):.3e} cm^-3")
print(f"Light-mass current factor, exponent only: {light_factor:.2f}")
print(f"Mean dopants in cube of side W: {dopants:.2f}")
print(f"Estimated random-dopant spread of E00: {e00_spread:.1f} percent")
print(f"Hot operating temperature: {HOT_TEMP:.0f} K")
print(f"Crossover at hot temperature: {crossover_formula(HOT_TEMP):.3e} cm^-3")
print("finished without a failed check")
```

It prints:

```
Tunnelling mass: 0.26 electron masses
Relative permittivity: 11.7
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Example doping: 6.00e+18 cm^-3
E00 at example doping: 0.02607 eV
E00/kT at example doping: 1.0086
Crossover doping, formula: 5.8978e+18 cm^-3
Crossover doping, quadrature: 5.8978e+18 cm^-3
Crossover doping, formula: 5.8978e+24 m^-3
Crossover doping at 293.15 K: 5.632e+18 cm^-3
E00 at 1e+17 cm^-3: 0.00337 eV
E00/kT at 1e+17 cm^-3: 0.130
E00 at 1e+20 cm^-3: 0.10645 eV
E00/kT at 1e+20 cm^-3: 4.118
Rough Pd silicide barrier input: 0.70 eV
Fermi level from band edge: -0.0373 eV
Band bending Eb: 0.6627 eV
Depletion width: 11.95 nm
Maximum field: 1.109 MV/cm
Band-edge WKB exponent: 25.415
Most probable energy, numerical: 0.2747 eV
Most probable energy, formula: 0.2747 eV
Most probable energy/Eb: 0.4145
Slope energy E0: 0.03408 eV
Thermal plus tunnelling exponent: 19.4473
Exponent shift on finer grid: 2.67e-06
Largest wave-WKB error in ln T: 0.0276
Current slope, numerical: 28.556 eV^-1
Current slope, saddle formula: 28.591 eV^-1
Tunnelling/thermionic current ratio: 4839.8
WKB equal-current doping: 3.01e+16 cm^-3
Image-force barrier lowering: 0.1155 eV
Image-force current factor, exponent only: 2.82
Mobile-tail current factor, exponent only: 0.786
Degeneracy shift of Fermi level: 0.00199 eV
Degeneracy current factor, estimate: 1.019
Light valley mass: 0.19 electron masses
Heavy valley mass: 0.92 electron masses
Light-valley crossover: 4.310e+18 cm^-3
Heavy-valley crossover: 2.087e+19 cm^-3
Light-mass current factor, exponent only: 4.35
Mean dopants in cube of side W: 10.24
Estimated random-dopant spread of E00: 15.6 percent
Hot operating temperature: 358 K
Crossover at hot temperature: 8.399e+18 cm^-3
finished without a failed check
```
